\section*{Where a naive Bernoulli function should switch to its quadratic polynomial}

\section*{Problem}

The Scharfetter--Gummel discretisation of the drift-diffusion equations uses the Bernoulli function
\begin{equation}
B(x)=\frac{x}{e^{x}-1},\qquad B(0)=1 .
\end{equation}
A program evaluates it in IEEE double precision, rounding to nearest, as written: it computes $\exp(x)$, subtracts 1, and divides. For $|x|$ below a switch $t$ it uses instead the polynomial
\begin{equation}
P(x)=1-\frac{x}{2}+\frac{x^{2}}{12}.
\end{equation}
Let $u=2^{-53}=1.1102\times10^{-16}$. Assume that the library returns $\exp(x)$ with an error of at most half the spacing of the neighbouring floating-point numbers, and take the stored $x$ as exact.

\begin{enumerate}
\item Find the leading truncation error of $P$ and the worst roundoff error of the naive form near $x=0$, for both signs of $x$.
\item Find the common switch $t$ in $|x|$ that minimises the worst error, and the cost of misplacing it by a factor of two either way.
\item On a mesh edge of length $h=1.0$ nm, at 300 K, with electron density $10^{17}$ cm$^{-3}$ and mobility 100 cm$^2$/Vs, convert the switch to a potential drop and a field. Find the spurious current produced by errors in $B$ when the edge is in equilibrium.
\end{enumerate}

\section*{Solution}

\subsection*{Truncation error}

Adding $x/2$ to $B$ gives
\begin{equation}
B(x)+\frac{x}{2}=\frac{x}{2}\,\frac{2+e^x-1}{e^x-1}
=\frac{x}{2}\,\frac{e^x+1}{e^x-1}=\frac{x}{2}\coth\frac{x}{2}.
\end{equation}
This is an even function, so $-x/2$ is the only odd term in the series of $B$. Write
\begin{equation}
B=1-\frac{x}{2}+b_2x^2+b_4x^4+b_6x^6+\cdots
\end{equation}
and use $B(x)\,(e^x-1)/x=1$, where
\begin{equation}
\frac{e^x-1}{x}=1+\frac{x}{2}+\frac{x^2}{6}+\frac{x^3}{24}+\frac{x^4}{120}+\frac{x^5}{720}+\frac{x^6}{5040}+\cdots .
\end{equation}
The coefficients of $x^2$, $x^4$ and $x^6$ in the product must vanish:
\begin{align}
0&=\frac16-\frac14+b_2 &&\Rightarrow\ b_2=\frac1{12},\\
0&=\frac1{120}-\frac1{48}+\frac{b_2}{6}+b_4 &&\Rightarrow\ b_4=-\frac1{720},\\
0&=\frac1{5040}-\frac1{1440}+\frac{b_2}{120}+\frac{b_4}{6}+b_6 &&\Rightarrow\ b_6=\frac1{30240}.
\end{align}
The truncation error is therefore
\begin{equation}
T(x)=P(x)-B(x)=\frac{x^4}{720}\left(1-\frac{x^2}{42}+\cdots\right).
\label{eq:T}
\end{equation}
Because the cubic term is absent, a quadratic polynomial has a quartic error.

Evaluating $P$ as $1+x(-\tfrac12+x/12)$ also costs some rounding. Errors in the bracket are multiplied by the small $x$, and the last addition contributes at most $u$ when the result lies between 1 and 2, or $u/2$ when it lies between $\tfrac12$ and 1. This is of order $u$ and will prove small against the errors at the switch.

\subsection*{Roundoff error of the naive form}

Let the computed exponential be $\hat E=e^x+e$. Double-precision numbers have 53 significant bits. Their spacing is $2u$ in $[1,2)$ and $u$ in $[\tfrac12,1)$, so half a spacing gives
\begin{equation}
|e|\le u\quad(0<x<\ln2),\qquad |e|\le \frac u2\quad(-\ln2<x<0).
\label{eq:e}
\end{equation}

The subtraction $\hat E-1$ adds nothing to this. If $\hat E$ is in $[1,2)$, the difference is an integer multiple of $2u$ smaller than 1, and the integer is below $2^{52}$. If $\hat E$ is in $[\tfrac12,1)$, the difference is an integer multiple of $u$ no larger than $\tfrac12$ in magnitude, and the integer is at most $2^{52}$. Both fit in 53 bits, so the subtraction is exact. What is called subtraction roundoff is thus the rounding already present in $\exp(x)$. The subtraction removes the leading 1 and leaves the old absolute error beside a small difference.

Before the final division is rounded, the result is
\begin{equation}
\hat B=\frac{x}{e^x-1+e}=\frac{B}{1+e/(e^x-1)}=\frac{B}{1+eB/x},
\end{equation}
where $1/(e^x-1)=B/x$ was used. For $|x|\gg u$ the quantity $eB/x$ is small, and to first order
\begin{equation}
\hat B-B=-\frac{B^2e}{x}.
\label{eq:err}
\end{equation}
Rounding the division adds an error of order $u$, smaller by a factor of order $|x|$. Setting $B^2\approx1$ and inserting the bounds (\ref{eq:e}) gives the envelopes
\begin{equation}
R_+(x)=\frac{u}{x}\quad(x>0),\qquad R_-(x)=\frac{u}{2|x|}\quad(x<0).
\label{eq:R}
\end{equation}
Individual errors scatter between zero and these envelopes, because $e$ depends on where $e^x$ falls between two floating-point numbers. The envelopes are leading order and can be exceeded by a fraction of order $|x|$: near $x=-3\times10^{-3}$, where $B^2\approx1+|x|$ and the rounded division adds up to $u$, the error times $|x|/u$ can reach $\tfrac12(1+|x|)+|x|\approx0.5045$. The largest sampled value was 0.505 there and 1.002 near $x=+3\times10^{-3}$. Both are slightly more than half a spacing allows, so the library used does not quite meet the assumed bound. In samples around $|x|=10^{-6}$ and $10^{-4}$, the largest error times $|x|/u$ was 0.999 and 1.000 for positive $x$, and 0.500 at both places for negative $x$.

The first-order result fails when $|x|$ is comparable with $u$. For $0<x<u$, to leading order, $e^x$ is closer to 1 than to the next floating-point number, so $\exp(x)$ is rounded to 1 and the denominator vanishes; for negative $x$ the finer spacing confines this to $|x|<u/2$. At $x=10^{-16}$ the computed denominator is indeed 0.

\subsection*{The balance}

With a switch at $t$, the polynomial serves $|x|<t$, where its error is largest at the upper end, $t^4/720$. The naive form serves $|x|\ge t$, where its envelope is largest at the lower end. The positive side has the larger envelope, $u/t$. The worst error near the origin is then
\begin{equation}
W(t)=\max\left(\frac{t^4}{720},\ \frac{u}{t}\right).
\end{equation}
The first entry rises with $t$ and the second falls. To the left of their crossing $W$ equals the falling entry, and to the right it equals the rising one, so the minimum lies at the crossing:
\begin{equation}
\frac{x_*^4}{720}=\frac{u}{x_*}
\quad\Longrightarrow\quad
x_*=(720\,u)^{1/5}.
\label{eq:xstar}
\end{equation}
Numerically,
\begin{equation}
x_*=(720\times1.1102\times10^{-16})^{1/5}=2.40\times10^{-3},\qquad
W(x_*)=\frac{u}{x_*}=4.62\times10^{-14}.
\end{equation}
Since $B$ differs from 1 by about $x_*/2$, or 0.12\,\%, this number is both the absolute error and, at that accuracy, the error relative to $B$. It exceeds $u$ by the factor $1/x_*\approx416$, which justifies neglecting the rounding of $P$.

The two signs could be given separate switches. For negative $x$ the balance $x^4/720=u/(2|x|)$ gives $|x|=(360u)^{1/5}=2.09\times10^{-3}$. A common switch has to respect the larger positive envelope, so (\ref{eq:xstar}) stands. Not every library keeps $\exp$ within half a spacing. If its error bound is $k$ times larger, $u$ becomes $ku$ in the envelopes, the switch moves out by $k^{1/5}$, and the worst error grows by $k^{4/5}$.

The correction from the factors set to 1 can be estimated. With $B^2\approx1-x$ in (\ref{eq:err}), and the much smaller $x^2/42$ in (\ref{eq:T}) dropped, the balance becomes $x^5=720u(1-x)$, so
\begin{equation}
x\approx x_*(1-x_*)^{1/5}\approx x_*\left(1-\frac{x_*}{5}\right).
\end{equation}
This is a shift of $-0.048\,\%$, and solving the balance with the full $B$ gives the same figure. The omitted roundings of order $u$ change the errors at the switch by a fraction of order $x_*$, so the switch remains $2.40\times10^{-3}$; adding the rounding $u$ of $P$ raises the worst error at $x_*$ from $4.62\times10^{-14}$ to $4.63\times10^{-14}$.

The crossing can also be found without the formula. Errors of both expressions were measured against 40-digit arithmetic at 24\,000 arguments of each sign, with $|x|$ between $10^{-3}$ and about $6\times10^{-3}$, and sorted into bins 2\,\% wide. The largest polynomial error first exceeded the largest naive error at $2.39\times10^{-3}$ for positive $x$ and at $|x|=2.12\times10^{-3}$ for negative $x$. Both agree with the predictions within the bin width.

\subsection*{Cost of a misplaced switch}

If $t=x_*/2$, roundoff dominates and
\begin{equation}
W(x_*/2)=\frac{2u}{x_*}=2\,W(x_*).
\end{equation}
If $t=2x_*$, truncation dominates and
\begin{equation}
W(2x_*)=\frac{(2x_*)^4}{720}=16\,W(x_*).
\end{equation}
The same sampled errors give factors of 1.95 and 15.96. The first is slightly low because a finite sample need not reach the roundoff envelope just above the switch. For equal factors of misplacement it is safer to err towards a small switch, but not without limit: the error grows as $u/t$ while $t\gg u$, becomes of order one when $t$ is comparable with $u$, and the denominator vanishes below that.

The exponent follows from the order of the polynomial. If the term $-x^4/720$ is added to $P$, the truncation error becomes $x^6/30240$ in magnitude, and the same argument moves the switch out to $(30240\,u)^{1/7}$. The worst error is still $u$ divided by the switch, so it falls only as far as the switch moves outward.

The balance answers the question for the two expressions given. If the library offers $\mathrm{expm1}(x)$, which computes $e^x-1$ without first rounding $e^x$, then $x/\mathrm{expm1}(x)$ needs no polynomial near the origin, only a special value at $x=0$. As in the naive form, the exponential overflows for $x$ above about 709. Plain IEEE arithmetic then returns $x/\infty=0$ for a true value below $10^{-305}$, so a guard is needed only where the language treats overflow as an error. For sampled $|x|$ between $10^{-8}$ and 1, of both signs, its largest error relative to $B$ was $2.1\times10^{-16}$.

\subsection*{A mesh edge}

Let $s$ run from node 1 to node 2, let $\psi$ be the electrostatic potential, and let $V_T=kT/q$ with $q>0$. The electron current density is
\begin{equation}
J=q\mu\left(V_T\frac{dn}{ds}-n\frac{d\psi}{ds}\right).
\end{equation}
Take $J$, $\mu$ and the field constant along the edge and define $x=(\psi_2-\psi_1)/V_T$, so that $d\psi/ds=xV_T/h$. Dividing by $q\mu V_T$ and multiplying by $e^{-xs/h}$ gives
\begin{equation}
\frac{d}{ds}\left(n\,e^{-xs/h}\right)=\frac{J}{q\mu V_T}\,e^{-xs/h}.
\end{equation}
Integration from 0 to $h$ yields
\begin{equation}
n_2e^{-x}-n_1=\frac{J}{q\mu V_T}\,\frac{h\,(1-e^{-x})}{x}.
\end{equation}
Now solve for $J$ and use $xe^{-x}/(1-e^{-x})=B(x)$ and $x/(1-e^{-x})=B(-x)$:
\begin{equation}
J=\frac{q\mu V_T}{h}\left[n_2B(x)-n_1B(-x)\right].
\end{equation}
This is the Scharfetter--Gummel current.

At 300 K, $V_T=25.852$ mV. The switch corresponds to
\begin{equation}
x_*V_T=2.4019\times10^{-3}\times25.852\ \mathrm{mV}=0.0621\ \mathrm{mV},
\end{equation}
and over 1.0 nm to a field of 621 V/cm. Edges with a smaller drop use the polynomial. The field at the switch varies as $1/h$, while the drop does not depend on $h$.

In equilibrium $n_2=n_1e^x$. Since $e^xB(x)=B(-x)$, the two terms cancel and $J=0$. If the computed values of $B(x)$ and $B(-x)$ have errors $\delta_+$ and $\delta_-$, what remains is
\begin{equation}
J_{\rm err}=J_0\left(e^x\delta_+-\delta_-\right),\qquad
J_0=\frac{q\mu V_Tn_1}{h}=4.142\times10^{5}\ \mathrm{A/cm^2}.
\end{equation}
For small $x>0$ the envelopes (\ref{eq:R}) add in the worst case:
\begin{equation}
|J_{\rm err}|\lesssim J_0\left(\frac ux+\frac u{2x}\right)=\frac{3u}{2x}\,J_0 .
\end{equation}
The bound is approached only when $x^2$ is at least comparable with $u$. To leading order the remainder is $J_0/x$ times the sum of the rounding errors of $\exp(x)$ and $\exp(-x)$. The two computed values add to a multiple of $u$, while the true sum is $2+x^2+\cdots$. For $x^2\ll u$ the summed error is therefore close to $0$ or $\pm u$, and the worst case drops to $J_0u/x$. Near $x=10^{-6}$, a drop of about 26 nV, $x^2\gg u$ and the bound $3uJ_0/2x$ is $6.9\times10^{-5}$ A/cm$^2$, and the largest sampled value with the naive form is $6.7\times10^{-5}$ A/cm$^2$. With the switched function the sampled maximum is $6.7\times10^{-11}$ A/cm$^2$, a million times smaller. Just above the switch, where the naive form takes over, it is $2.8\times10^{-8}$ A/cm$^2$. These values are the error of an edge current evaluated from densities that are fixed independently of the computed $B$; in that case a true current below them can be lost. They are sampled maxima; the typical error is about a third as large. They are not a floor for every solver. If the densities are solved from continuity equations built with the same computed $B$, they shift by relative amounts of order $u/x$ per edge and take up the error. A current limited by a barrier elsewhere in the device can then be resolved well below these values if it is evaluated on an edge in the barrier, where the densities are small. On a flat edge it is still a difference of two terms of size $J_0$ built from rounded densities, and it keeps a noise of order $J_0u$ or larger.

Truncation behaves differently in this balance. Both $P+x/2$ and $B+x/2$ are even, so $T$ is even and $\delta_+=\delta_-=T$. The remainder is
\begin{equation}
J_0(e^x-1)T\approx J_0\,\frac{x^5}{720},
\end{equation}
which at $x_*$ equals $J_0u=4.6\times10^{-11}$ A/cm$^2$ by (\ref{eq:xstar}). That is comparable with the rounding of $P$ itself, but far below the roundoff of the naive form just above the switch, so equilibrium alone would favour a larger switch. Away from equilibrium the truncation error is $(q\mu V_T/h)(n_2-n_1)T$, and $n_2-n_1$ need not be small. The criterion used here therefore protects $B$ itself.

These currents contain only errors in $B$: $x$ was exact and $n_2/n_1$ was taken as $e^x$ to high precision. In a solver, $x$ comes from a difference of rounded potentials. For small $x$, an error $\delta x$ at fixed densities changes $J$ by about $J_0\,\delta x$ in magnitude, because $B(x)-B(-x)=-x$. If $\delta x$ exceeds $u$, it can hide the lowest of the current floors above. The effect grows with the potential. Near 10 V, floating-point numbers are $16u$ volts apart, so $\delta x$ can reach about $16u/0.02585\approx620\,u$. Then $J_0\,\delta x\approx3\times10^{-8}$ A/cm$^2$ already equals the floor just above the switch, and at the higher voltages of a power transistor it exceeds that floor.

\subsection*{How far the example represents a device}

The density and mobility are rough typical values for the channel of a Ga$_2$O$_3$ transistor, and the edge is meant to lie in its flat part. A spacing of 1 nm is fine for such a region; a coarser one lowers both $J_0$ and the field at the switch as $1/h$. With an effective mass of 0.28 electron masses the relaxation time $\mu m/q$ is about 16 fs and the mean free path about 3 nm, longer than the edge. Hence $J_0$ is only the numerical scale of the two terms that cancel, not a current the channel can carry; it exceeds $qnv_{\rm sat}=1.6\times10^{5}$ A/cm$^2$ for $v_{\rm sat}=10^7$ cm/s. Real carriers obey Fermi rather than Boltzmann statistics. With a rough effective mass of 0.28 electron masses, this raises $D/\mu$ above $V_T$ by 0.95\,\%, or by 1.1\,\% if the mass is 10\,\% lower, a rough allowance for anisotropy. The drop at the switch moves by about the same fraction if the corrected $D/\mu$ replaces $V_T$ in $x$; the number $x_*$ does not move. At 621 V/cm the drift velocity $\mu F$ is 0.62\,\% of a rough saturation velocity of $10^7$ cm/s, and the field is $7.8\times10^{-5}$ of a rough breakdown field of 8 MV/cm. Temperature matters more: at 450 K the drop at the switch is 0.0931 mV instead of 0.0621 mV.

The net quantum correction to the density can be found for a uniform field $F$. It combines tunnelling into the classically forbidden region with the change of density in the allowed region, and the two nearly cancel when the field is weak. The eigenfunctions are Airy functions, and their Boltzmann-weighted density is proportional to
\begin{equation}
\int_{-\infty}^{\infty}\mathrm{Ai}^2(y)\,e^{ay}\,dy=\frac{e^{a^3/12}}{2\sqrt{\pi a}},\qquad
a^3=\frac{(\hbar qF)^2}{2m(kT)^3}.
\end{equation}
Numerical quadrature at $a=1$ and $a=1.5$ confirms the integral. The classical density replaces $\mathrm{Ai}^2(y)$ by its local average $1/(2\pi\sqrt{-y})$ for $y<0$, which gives $1/(2\sqrt{\pi a})$. The relative quantum correction is thus $e^{a^3/12}-1=2.5\times10^{-6}$ if the field is strictly uniform. A curvature $V''$ of the electron potential energy adds a term of about $-\hbar^2V''/12m(kT)^2$. If the field is screened over a Debye length, about 12 nm for a rough relative permittivity of 10, then $|V''|\approx qF/L_D$ and this term is about $1.8\times10^{-4}$ in magnitude: some 70 times larger, though still small. The estimate does not cover the oxide interface, where confinement shapes the density and the Schr\"odinger equation has to be solved. The full set of computed values is in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
unit roundoff u = 1.1102e-16 (dimensionless)
switch x* = 2.4019e-03 (dimensionless)
switch, negative side alone = 2.0909e-03 (dimensionless)
measured crossing, x > 0 = 2.387e-03 (dimensionless)
measured crossing, x < 0 = -2.117e-03 (dimensionless)
predicted worst error u/x* = 4.622e-14 (dimensionless)
measured worst error = 4.631e-14 (dimensionless)
shift of x* from full balance = -0.048 %
envelope*|x|/u near x=1e-06: 0.999 (no unit)
envelope*|x|/u near x=1e-04: 1.000 (no unit)
envelope*|x|/u near x=3e-03: 1.002 (no unit)
envelope*|x|/u near x=-1e-06: 0.500 (no unit)
envelope*|x|/u near x=-1e-04: 0.500 (no unit)
envelope*|x|/u near x=-3e-03: 0.505 (no unit)
error factor, switch at x*/2 = 1.95 (no unit)
error factor, switch at 2x* = 15.96 (no unit)
naive denominator at x=1e-16: 0.0 (no unit)
worst relative error with expm1 = 2.14e-16 (no unit)
temperature = 300 K
electron density = 1.0e+17 cm^-3
mobility = 100 cm^2/Vs
mesh spacing = 1.0 nm
thermal voltage = 25.852 mV
potential drop at switch = 0.0621 mV
field at switch = 620.9 V/cm
current scale = 4.142e+05 A/cm^2
small test argument = 1e-06 (dimensionless)
small test drop = 25.85 nV
spurious J, naive, small x = 6.66e-05 A/cm^2
spurious J, switched, small x = 6.66e-11 A/cm^2
spurious J just above switch = 2.80e-08 A/cm^2
truncation part of J at x* = 4.60e-11 A/cm^2
effective mass (rough) = 0.28 electron masses
band density of states = 3.72e+18 cm^-3
degeneracy correction to D/mu = 0.95 %
same, mass 10 % lower = 1.11 %
saturation velocity (rough) = 1e+07 cm/s
drift / saturation velocity = 0.62 %
breakdown field (rough) = 8 MV/cm
field / breakdown field = 7.8e-05 (no unit)
quantum density correction = 2.5e-06 (no unit)
drop at switch, 450 K = 0.0931 mV
\end{verbatim}
